# Appendix: Limits and scaling of corner evolution in conformal film growth

## Premises and conventions

A film grows by atomic layer deposition (ALD) on a long fin, so the problem is two-dimensional. The surface advances into the gas at a uniform, constant normal speed $V$, and $h=Vt$ is the thickness on a flat wall. Curvature $\kappa$ is positive where the solid is convex. Where fronts meet, the first arrival fills the gas point, so the surface at time $t$ is the set of gas points at distance $h$ from the initial surface.

Let $s$ be arc length on the initial surface and $\varphi$ its tangent angle. Each point moves along its normal $\mathbf n$ to $\mathbf r+h\mathbf n$. Since $d\mathbf n/ds$ is tangential, the tangent direction is preserved, while the length element becomes $(1+\kappa_0h)\,ds$. With $\kappa_0=d\varphi/ds$,

$$\kappa(t)=\frac{\kappa_0}{1+\kappa_0Vt},\qquad 1+\kappa_0Vt>0 .$$

## Dimensional analysis

The quantities $\kappa,\kappa_0,V,t$ contain two independent dimensions, length and time, and hence form two groups: $\kappa/\kappa_0$ and $\kappa_0Vt$. Changing $V$ at fixed $Vt$ therefore changes the duration but not the shape.

For a rounded groove, let $R_f$ be the radius of the concave arc, $\alpha$ the half-angle of the gas wedge between the straight walls, and $z$ the rise of the arc's midpoint along the bisector. The groups are $z/h$, $h/R_f$ and $\alpha$.

## Convex top corner

For an initial radius $R_t$, put $\tau=h/R_t$. The radius becomes $R_t+h$, and

$$\kappa R_t=\frac1{1+\tau}=1-\tau+\frac{\tau^2}{1+\tau},\qquad
\kappa h=\frac{\tau}{1+\tau}=1-\frac1\tau+\frac1{\tau(1+\tau)} .$$

The first form serves small $\tau$: the initial radius persists, with leading relative correction $-\tau$. The second serves large $\tau$: the corner forgets its initial radius, with leading correction $-1/\tau$. In the limit $R_t\to0$, a sharp corner rounds to radius $Vt$. The leading forms $\kappa=1/R_t$ and $\kappa=1/h$ cross at $h=R_t$, where the curvature has halved.

The film cross-section per unit initial arc length is

$$q=\int_0^h(1+\kappa_0h')\,dh'=h\left(1+\frac{h}{2R_t}\right).$$

For thin films $q\to h$, with relative correction $h/(2R_t)$. For thick films $q\to h^2/(2R_t)$, with relative correction $2R_t/h$. These leading forms cross at $h=2R_t$, twice the thickness of the curvature crossover.

## Concave foot

Here $\kappa_0=-1/R_f$, so $\kappa=-1/(R_f-h)$. For $h\ll R_f$,

$$\kappa=-\frac1{R_f}\left(1+\frac h{R_f}+\dots\right).$$

The magnitude doubles at $h=R_f/2$ and diverges at $h=R_f$. All normals of the arc then meet at its centre, and a corner forms at $t=R_f/V$. Up to that moment $q=h[1-h/(2R_f)]$, so the ratio $q/h$ falls from 1 for $h\to0$ to 1/2 at collapse.

The straight walls, extended, meet at a virtual vertex. A bisector point at distance $y$ from this vertex lies at distance $y\sin\alpha$ from each wall. After collapse the apex therefore sits at $y=h/\sin\alpha$ and advances at $V/\sin\alpha$. The midpoint of the arc started at $y=R_f/\sin\alpha-R_f$, which gives

$$z=\begin{cases}h,&h\le R_f\\[3pt]\dfrac{h}{\sin\alpha}-R_f\left(\dfrac1{\sin\alpha}-1\right),&h>R_f .\end{cases}$$

The second line requires straight walls that extend at least $h\cot\alpha$ from the virtual vertex.

- **Thickness.** The speed jumps at $h=R_f$. For $h\gg R_f$, $z/h$ approaches $1/\sin\alpha$ with correction $-(1/\sin\alpha-1)R_f/h$. It is halfway between its limits at $h=2R_f$.
- **Narrow groove.** For $\alpha\to0$, $1/\sin\alpha=1/\alpha+\alpha/6+\dots$
- **Nearly flat groove.** With $\delta=\pi/2-\alpha\to0$, $1/\sin\alpha=1+\delta^2/2+\dots$
- **Angular crossover.** The leading forms $1/\alpha$ and 1 meet at $\alpha=1$ rad, where $1/\sin\alpha=$ 1.19.

## Numbers for an Al₂O₃ ALD model

All dimensions and rates here are assumed model parameters: growth of 0.1 nm per cycle, a cycle time of 10 s, $R_t=$ 2 nm, $R_f=$ 3 nm, a gap of 24 nm between fins and a fin height of 40 nm. The fins are at least $2R_t$ wide, and their vertical walls meet a flat floor, so $\alpha=\pi/4$. Stepwise growth is replaced by its mean speed, $V=$ 0.0100 nm/s.

| Cycles | $h$ (nm) | Top radius (nm) | Top $\kappa$ (nm⁻¹) | Top $q/h$ | Foot rise $z$ (nm) |
|---:|---:|---:|---:|---:|---:|
| 4 | 0.400 | 2.40 | 0.417 | 1.10 | 0.400 |
| 20 | 2.00 | 4.00 | 0.250 | 1.50 | 2.00 |
| 40 | 4.00 | 6.00 | 0.167 | 2.00 | 4.41 |
| 80 | 8.00 | 10.0 | 0.100 | 3.00 | 10.1 |

The thickest film is thinner than half the gap, so films on facing walls have not met.

At the top corner, the curvature crossover falls at 20 cycles and the cross-section crossover at 40. After 4 cycles, the thin-film form $1-\tau$ gives $\kappa R_t=$ 0.800, against 0.833 from the full law. After 80 cycles, the thick-film form $1-1/\tau$ gives $\kappa h=$ 0.750, against 0.800.

The foot collapses to a corner after 30 cycles, or 300 s. Its apex speed then jumps from $V$ to 1.41 $V$, and $z/h$ reaches the halfway point at 60 cycles.